# Passive quenching of a single-photon avalanche diode: asymptotic current and latching: a numerical check

```python
"""Passive quenching of a single-photon avalanche diode.

Result under test: the avalanche current tends to
    I_f = V_E / (R_L + R_d),
and the avalanche quenches if I_f is below the latching level I_q.
V_E: excess bias (supply minus breakdown voltage), R_L: ballast,
R_d: diode resistance, C: total capacitance across the diode.
While conducting, the diode is its breakdown voltage in series with R_d.
The latching level is a given, sharp threshold of the device.

Working units: V, kilohm, mA, pF, ns, mW, K (kilohm * pF = ns).
"""
import math
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Given values
excess = 5.0
r_load = 200.0
r_diode = 1.0
i_latch = 0.100

# Rough typical values for a thin-junction silicon diode
v_break = 30.0
cap = 3.0
temp_coeff = 0.030       # V/K, breakdown voltage rises with temperature
r_thermal = 1.0          # K/mW
cooling = 20.0           # K
v_supply = v_break + excess


def steady_current(supply, breakdown, load, diode):
    """Intersect the diode curve with the load line numerically."""
    def mismatch(v):
        return (v - breakdown) / diode - (supply - v) / load
    v = brentq(mismatch, breakdown, supply, xtol=1e-13)
    return (supply - v) / load


def integrate_avalanche(v_excess, load, diode, capacitance, level=None):
    """Integrate the circuit equation; return (quench time or None, last I)."""
    supply = v_break + v_excess

    def slope(t, y):
        into_node = (supply - y[0]) / load
        through_diode = (y[0] - v_break) / diode
        return [(into_node - through_diode) / capacitance]

    events = None
    if level is not None:
        def crossing(t, y):
            return (y[0] - v_break) / diode - level
        crossing.terminal = True
        crossing.direction = -1
        events = crossing
    run = solve_ivp(slope, (0.0, 40.0 * diode * capacitance), [supply],
                    method="DOP853", rtol=1e-10, atol=1e-12, events=events)
    assert run.success
    quench = None
    if level is not None and len(run.t_events[0]) > 0:
        quench = run.t_events[0][0]
    return quench, (run.y[0, -1] - v_break) / diode


def quench_time_formula(level):
    return tau * math.log((i_start - i_final) / (level - i_final))


# Derived formulas
i_final = excess / (r_load + r_diode)
i_rounded = excess / r_load
i_start = excess / r_diode
tau = cap * r_load * r_diode / (r_load + r_diode)
t_quench = quench_time_formula(i_latch)
r_load_min = excess / i_latch - r_diode
excess_max = i_latch * (r_load + r_diode)
tau_recovery = r_load * cap
missing_start = excess - i_latch * r_diode
t_recovery = tau_recovery * math.log(missing_start / (0.01 * excess))

# Steady current from the load line
i_numeric = steady_current(v_supply, v_break, r_load, r_diode)
assert abs(i_numeric / i_final - 1) < 1e-8
overstatement = i_rounded / i_numeric - 1
assert abs(overstatement - r_diode / r_load) < 1e-8

# The transient reaches the same asymptote for different capacitances
for test_cap in (1.0, cap):
    _, i_end = integrate_avalanche(excess, r_load, r_diode, test_cap)
    assert abs(i_end / i_final - 1) < 1e-6

# Quench time for the given level and for softer or harder levels
quench_times = {}
for level in (0.5 * i_latch, i_latch, 2.0 * i_latch):
    found, _ = integrate_avalanche(excess, r_load, r_diode, cap, level)
    assert found is not None
    assert abs(found / quench_time_formula(level) - 1) < 1e-6
    quench_times[level] = found

# Latching criterion on both sides of each design limit
below, i_latched = integrate_avalanche(
    excess, 0.98 * r_load_min, r_diode, cap, i_latch)
above, _ = integrate_avalanche(
    excess, 1.02 * r_load_min, r_diode, cap, i_latch)
assert below is None and i_latched > i_latch
assert above is not None
safe, _ = integrate_avalanche(
    0.99 * excess_max, r_load, r_diode, cap, i_latch)
unsafe, i_high = integrate_avalanche(
    1.01 * excess_max, r_load, r_diode, cap, i_latch)
assert safe is not None
assert unsafe is None and i_high > i_latch


# Recovery after quenching, with the diode no longer conducting
def recovered(t, y):
    return y[0] - (v_supply - 0.01 * excess)


recovered.terminal = True
recovery = solve_ivp(lambda t, y: [(v_supply - y[0]) / (r_load * cap)],
                     (0.0, 10.0 * tau_recovery),
                     [v_break + i_latch * r_diode], method="DOP853",
                     rtol=1e-10, atol=1e-12, events=recovered)
assert len(recovery.t_events[0]) == 1
assert abs(recovery.t_events[0][0] / t_recovery - 1) < 1e-6

# Neglected effects, from the numerical load line
i_cold = steady_current(v_supply, v_break - temp_coeff * cooling,
                        r_load, r_diode)
i_half_rd = steady_current(v_supply, v_break, r_load, 0.5 * r_diode)
i_double_rd = steady_current(v_supply, v_break, r_load, 2.0 * r_diode)
i_hot = i_numeric
for _ in range(30):
    power = i_hot * (v_supply - i_hot * r_load)
    heating = r_thermal * power
    i_hot = steady_current(v_supply, v_break + temp_coeff * heating,
                           r_load, r_diode)
linear_shift = -temp_coeff * heating / (r_load + r_diode)
assert abs((i_hot - i_numeric) / linear_shift - 1) < 1e-4
assert max(i_cold, i_half_rd, i_double_rd, i_hot) < 0.5 * i_latch
assert i_numeric < i_latch

print("GIVEN VALUES")
print(f"excess bias: {excess:.1f} V")
print(f"ballast: {r_load:.0f} kilohm")
print(f"diode resistance: {r_diode:.1f} kilohm")
print(f"latching level: {1e3 * i_latch:.0f} uA")
print("ROUGH TYPICAL VALUES")
print(f"breakdown voltage: {v_break:.0f} V")
print(f"supply voltage: {v_supply:.0f} V")
print(f"total capacitance: {cap:.1f} pF")
print(f"breakdown temperature coefficient: {1e3 * temp_coeff:.0f} mV/K")
print(f"thermal resistance: {r_thermal:.1f} K/mW")
print("ASYMPTOTIC CURRENT")
print(f"total resistance: {r_load + r_diode:.0f} kilohm")
print(f"I_f from formula: {1e3 * i_final:.3f} uA")
print(f"I_f from numerical load line: {1e3 * i_numeric:.3f} uA")
print(f"V_E/R_L, diode resistance dropped: {1e3 * i_rounded:.3f} uA")
print(f"overstatement by V_E/R_L: {100 * overstatement:.2f} %")
print(f"asymptotic diode voltage: {v_break + i_final * r_diode:.3f} V")
print(f"I_f / latching level: {i_final / i_latch:.3f}")
print(f"latching level / I_f: {i_latch / i_final:.2f}")
print("QUENCHING AND RECOVERY")
print(f"initial current: {i_start:.2f} mA")
print(f"quenching time constant: {tau:.3f} ns")
print(f"quench time from formula: {t_quench:.2f} ns")
print(f"quench time from integration: {quench_times[i_latch]:.2f} ns")
print(f"diode voltage at quench: {v_break + i_latch * r_diode:.2f} V")
print(f"recovery time constant: {tau_recovery:.0f} ns")
print(f"recovery to 99 % of excess bias: {t_recovery:.0f} ns")
print("DESIGN LIMITS")
print(f"smallest ballast at given excess bias: {r_load_min:.1f} kilohm")
print(f"largest excess bias at given ballast: {excess_max:.1f} V")
print(f"test ballast that latches: {0.98 * r_load_min:.2f} kilohm")
print(f"its steady current: {1e3 * i_latched:.2f} uA")
print("NEGLECTED EFFECTS")
print(f"cooling at fixed supply: {cooling:.0f} K")
print(f"excess bias after cooling: {excess + temp_coeff * cooling:.2f} V")
print(f"I_f after cooling: {1e3 * i_cold:.2f} uA")
print(f"power of a persistent current: {power:.3f} mW")
print(f"self-heating: {heating:.3f} K")
print(f"I_f change by self-heating: {1e3 * (i_hot - i_numeric):.3f} uA")
print(f"I_f with half the diode resistance: {1e3 * i_half_rd:.2f} uA")
print(f"I_f with twice the diode resistance: {1e3 * i_double_rd:.2f} uA")
for level in (0.5 * i_latch, 2.0 * i_latch):
    print(f"quench time for level {1e3 * level:.0f} uA: "
          f"{quench_times[level]:.2f} ns")
print("every check passed")
```

Running it gives:

```
GIVEN VALUES
excess bias: 5.0 V
ballast: 200 kilohm
diode resistance: 1.0 kilohm
latching level: 100 uA
ROUGH TYPICAL VALUES
breakdown voltage: 30 V
supply voltage: 35 V
total capacitance: 3.0 pF
breakdown temperature coefficient: 30 mV/K
thermal resistance: 1.0 K/mW
ASYMPTOTIC CURRENT
total resistance: 201 kilohm
I_f from formula: 24.876 uA
I_f from numerical load line: 24.876 uA
V_E/R_L, diode resistance dropped: 25.000 uA
overstatement by V_E/R_L: 0.50 %
asymptotic diode voltage: 30.025 V
I_f / latching level: 0.249
latching level / I_f: 4.02
QUENCHING AND RECOVERY
initial current: 5.00 mA
quenching time constant: 2.985 ns
quench time from formula: 12.52 ns
quench time from integration: 12.52 ns
diode voltage at quench: 30.10 V
recovery time constant: 600 ns
recovery to 99 % of excess bias: 2751 ns
DESIGN LIMITS
smallest ballast at given excess bias: 49.0 kilohm
largest excess bias at given ballast: 20.1 V
test ballast that latches: 48.02 kilohm
its steady current: 102.00 uA
NEGLECTED EFFECTS
cooling at fixed supply: 20 K
excess bias after cooling: 5.60 V
I_f after cooling: 27.86 uA
power of a persistent current: 0.744 mW
self-heating: 0.744 K
I_f change by self-heating: -0.111 uA
I_f with half the diode resistance: 24.94 uA
I_f with twice the diode resistance: 24.75 uA
quench time for level 50 uA: 15.79 ns
quench time for level 200 uA: 9.99 ns
every check passed
```
